\section*{How many vectors to keep when a Davidson subspace is collapsed}

\section{What scaling fixes, and what it leaves open}

Multiply a Hamiltonian matrix $H$ by a positive number and add a constant to its diagonal. The eigenvectors do not change, so an eigensolver built on energy minimization should need the same number of steps to reduce its error by a given factor. The factor by which its energy error shrinks per step is therefore unchanged by the unit and the zero of energy. Without a preconditioner the worst-case factor can depend only on ratios of eigenvalue differences; a preconditioner built from matrix elements of $H$ brings in the choice of basis as well.

A change of coordinates sharpens this. Close to the lowest eigenvector, the energy error is a quadratic form $u^TAu$ in the error vector $u$, and a preconditioned solver moves along $BAu$, where $B$ is a positive definite matrix set by the preconditioner. Both facts are derived below. With new coordinates $u=Su'$, the same form and the same direction are described by
\begin{equation}
A'=S^TAS,\qquad B'=S^{-1}BS^{-T},\qquad B'A'=S^{-1}(BA)S .
\end{equation}
The eigenvalues of $BA$ survive the change, while those of $A$ and $B$ separately do not. The length of the search direction is also irrelevant, because the solver chooses the step length itself. If only the smallest and largest eigenvalues $\lambda_1$ and $\lambda_N$ of $BA$ are known, the worst-case error factor must be a function of
\begin{equation}
\kappa=\lambda_N/\lambda_1 .
\end{equation}

Scaling cannot say which function. That depends on what the solver remembers, and the user controls it through the number of vectors retained when the subspace is collapsed. Near the solution, the worst-case number of steps grows as $\kappa$ with one vector; with the current and previous vectors it grows no faster than $\sqrt\kappa$.

\section{What the setting does}

Let $H$ be a real symmetric configuration-interaction matrix in an orthonormal basis, with a simple lowest eigenvalue $E_0$ and normalized eigenvector $x_0$. The Davidson method holds a small set of basis vectors. In each step it diagonalizes $H$ within their span, takes the lowest Ritz vector $x_k$ with energy $E_k$, and adds the direction
\begin{equation}
t_k=M^{-1}r_k,\qquad r_k=(H-E_k)x_k .
\end{equation}
The preconditioner $M$ is positive definite. Two choices are considered: $M=1$, and $M=D-E_k$ with $D$ the diagonal of $H$. The second is positive definite once $E_k$ lies below every diagonal element. If the start is the basis vector of lowest diagonal energy, one denominator vanishes in the first step, but so does the residual there, and that component of $t_0$ is set to zero.

The basis grows by one vector per step. When it reaches a permitted dimension $d$, it is collapsed to one or more recent Ritz vectors. The sharpest case is collapse before every expansion, so that the next Ritz vector comes from
\begin{equation}
\text{span}\{x_k,t_k\}\quad\text{or}\quad \text{span}\{x_k,x_{k-1},t_k\}.
\end{equation}

\section{One retained vector is steepest descent}

The Ritz vector minimizes the Rayleigh quotient $E(x)=x^THx/x^Tx$ within the available span. For a small change $\eta$, the numerator changes by $2\eta^THx$ and the denominator by $2\eta^Tx$, so
\begin{equation}
\delta E=\frac{2\eta^THx-E\,2\eta^Tx}{x^Tx}
=\frac{2\,\eta^T(H-E)x}{x^Tx}.
\end{equation}
The gradient is $2r/x^Tx$, and $t_k$ is the preconditioned gradient up to a positive factor. Moving along $-t_k$ lowers the energy at the rate $2r_k^TM^{-1}r_k/x_k^Tx_k$, which is positive unless $r_k=0$.

Apart from normalization, the vectors in $\text{span}\{x_k,t_k\}$ are the points $x_k+\alpha t_k$ of a line, together with its limit $t_k$. Diagonalizing the $2\times2$ matrix is thus an exact line search along the preconditioned gradient. Collapse to one vector before every expansion is preconditioned steepest descent, at any distance from the solution.

\section{The quadratic region}

To compare speeds, scale the iterate so that $x=x_0+u$ with $u^Tx_0=0$, and let $A=H-E_0$. Since $Ax_0=0$,
\begin{equation}
\delta\equiv E-E_0=\frac{x^TAx}{x^Tx}=\frac{u^TAu}{1+u^Tu}.
\label{eq:quad}
\end{equation}
The error is $u^TAu$ up to a relative correction of order $|u|^2$. The residual is
\begin{equation}
r=(A-\delta)(x_0+u)=Au-\delta(x_0+u).
\end{equation}
Let $P=1-x_0x_0^T$ and split $t=\tau x_0+t_\perp$. Because $\delta$ is of second order and $Au=PAu$,
\begin{equation}
t_\perp=BAu+O(|u|^2),\qquad B=PM^{-1}P,\qquad \tau=O(|u|).
\end{equation}

A trial vector $c_1x_k+c_2x_{k-1}+c_3t_k$ may be scaled so that its $x_0$ component is one, which requires $c_1=1-c_2-c_3\tau$. Its part orthogonal to $x_0$ is then
\begin{align}
u'&=c_1u_k+c_2u_{k-1}+c_3t_\perp\nonumber\\
&=u_k+c_2(u_{k-1}-u_k)+c_3(t_\perp-\tau u_k).
\label{eq:trial}
\end{align}
The last bracket is $BAu_k$ to leading order. The solver thus minimizes a quadratic form over $u_k$ plus multiples of the preconditioned gradient and, if $x_{k-1}$ was kept, of the previous displacement.

For $M=1$ one has $\tau=-\delta$ and $t_\perp=Au-\delta u$, so $t_\perp-\tau u=Au$ without correction. The quadratic picture then has relative errors of order $|u|^2$. For a general $M$ they are of order $|u|$.

The expansion requires $M^{-1}$ to stay bounded. The choice $M=H-E_k$ lies outside it: that matrix is indefinite for $E_k>E_0$ and becomes singular as $E_k\to E_0$. It also gives $t_k=x_k$ exactly, which adds nothing to the space. For any other $M$, write $t_k=x_k-M^{-1}\big(M-H+E_k\big)x_k$. If the second term is small compared with $x_k$, then $t_k$ is almost parallel to $x_k$, and the orthogonalization has to be done with care. Closeness of $M$ to $H-E_k$ does not by itself make that term small, because $M^{-1}$ can be large along $x_0$. Near-parallelism can also arise when the term is large. For $M=H-E_0+\mu$ with $\mu>0$ small compared with the gap, $t\approx-(\delta/\mu)\,x_0+u$, which is almost antiparallel to $x$ once $\delta/\mu\gg|u|$.

Now choose $S=B^{1/2}$ on the complement of $x_0$, so that $B'=1$, and rotate to the eigenvectors of $A'$. With $e$ the error in these coordinates and $\Lambda$ the diagonal matrix of eigenvalues of $BA$,
\begin{equation}
f(e)=e^T\Lambda e,\qquad g=\Lambda e,
\end{equation}
where $f$ is the energy error and $g$ is half its gradient.

\section{The rate with one vector}

A step $e'=e-\alpha g$ gives $f'=f-2\alpha\,g^Tg+\alpha^2g^T\Lambda g$, which is least at $\alpha=g^Tg/g^T\Lambda g$. Since $f=g^T\Lambda^{-1}g$,
\begin{equation}
\frac{f'}{f}=1-\frac{(g^Tg)^2}{(g^T\Lambda g)(g^T\Lambda^{-1}g)}
=1-\frac1{LK},
\end{equation}
with $L=\sum_iw_i\lambda_i$, $K=\sum_iw_i/\lambda_i$ and weights $w_i=g_i^2/g^Tg$.

Write $a=\lambda_1$ and $b=\lambda_N$. Every eigenvalue obeys $(\lambda-a)(\lambda-b)\le0$, and division by $\lambda$ gives $\lambda+ab/\lambda\le a+b$. Averaging with the weights, and using the inequality of arithmetic and geometric means,
\begin{equation}
2\sqrt{ab\,LK}\le L+ab\,K\le a+b .
\end{equation}
Hence $LK\le(a+b)^2/4ab$, and
\begin{equation}
\frac{f'}{f}\le1-\frac{4ab}{(a+b)^2}=\left(\frac{\kappa-1}{\kappa+1}\right)^2 .
\label{eq:sd}
\end{equation}

The bound is reached when $g$ has two components of equal size, one at each end of the spectrum. Then $L=(a+b)/2$ and $\alpha=2/(a+b)$. The new gradient $g'=(1-\alpha\Lambda)g$ has components
\begin{equation}
g'_1=\frac{b-a}{b+a}\,g_1,\qquad g'_N=-\frac{b-a}{b+a}\,g_N .
\end{equation}
They are again equal in size, so the worst factor repeats at every step. The iterate zigzags across a narrow valley, with one component changing sign each time.

\section{The rate with the previous vector as well}

Let $s_k=e_k-e_{k-1}$ be the last displacement, and let
\begin{equation}
\mathcal K_k=\text{span}\{\Lambda e_0,\Lambda^2e_0,\dots,\Lambda^ke_0\}.
\end{equation}
The claim is that $e_k$ minimizes $f$ over the whole set $e_0+\mathcal K_k$, although the solver searches only a plane. The first step is a line search along $\Lambda e_0$, so the claim holds for $k=1$. Suppose it holds up to $k$, with no zero gradient so far. Then $g_k\perp\mathcal K_k$ and $g_{k-1}\perp\mathcal K_{k-1}$.

The planar minimum is $e_k+d$ with $d$ a combination of $g_k$ and $s_k$. It is also the minimum over $e_0+\mathcal K_{k+1}$ if
\begin{equation}
v^T(g_k+\Lambda d)=0\quad\text{for every }v\in\mathcal K_{k+1}.
\label{eq:opt}
\end{equation}
Take first $v\in\mathcal K_{k-1}$. Each term vanishes separately:
\begin{itemize}
\item $v^Tg_k=0$, because $\mathcal K_{k-1}\subset\mathcal K_k$;
\item $v^T\Lambda g_k=(\Lambda v)^Tg_k=0$, because $\Lambda v\in\mathcal K_k$;
\item $v^T\Lambda s_k=v^T(g_k-g_{k-1})=0$, because both gradients are orthogonal to $\mathcal K_{k-1}$.
\end{itemize}
Two directions of $\mathcal K_{k+1}$ remain, and $s_k$ and $g_k$ supply them. The gradient $g_k=\Lambda e_k$ lies in $\mathcal K_{k+1}$ because $e_k\in e_0+\mathcal K_k$, and it is nonzero and orthogonal to $\mathcal K_k$. The displacement $s_k$ lies in $\mathcal K_k$ but not in $\mathcal K_{k-1}$. Otherwise $e_k$ would lie in $e_0+\mathcal K_{k-1}$ and coincide with the minimum $e_{k-1}$ there, and $g_{k-1}=g_k$ would be both in $\mathcal K_k$ and orthogonal to it, hence zero. For these, Eq.~(\ref{eq:opt}) is the condition for a minimum in the plane, which the small diagonalization satisfies. The claim follows for $k+1$.

The direction can be written $p=-g_k+\beta s_k$. The condition for $v=s_k$, with $s_k^Tg_k=0$, gives
\begin{equation}
\beta=\frac{s_k^T\Lambda g_k}{s_k^T\Lambda s_k},\qquad s_k^T\Lambda p=0 .
\end{equation}
This is the conjugate-gradient recurrence. One old vector is enough because the quadratic form makes the new gradient conjugate to all earlier displacements except the last.

The rate follows from optimality. Any point of $e_0+\mathcal K_m$ is $Q(\Lambda)e_0$ with $Q$ a polynomial of degree at most $m$ and $Q(0)=1$, so $f_m/f_0\le\max Q(\lambda)^2$ over $[a,b]$ for any such $Q$. Choose
\begin{equation}
Q(\lambda)=\frac{T_m\big((b+a-2\lambda)/(b-a)\big)}{T_m(z)},\qquad z=\frac{\kappa+1}{\kappa-1},
\end{equation}
with $T_m$ the Chebyshev polynomial, whose size on $[-1,1]$ is at most one. Since $\sqrt{z^2-1}=2\sqrt\kappa/(\kappa-1)$,
\begin{equation}
z+\sqrt{z^2-1}=\frac{(\sqrt\kappa+1)^2}{\kappa-1}=\frac{\sqrt\kappa+1}{\sqrt\kappa-1}\equiv\frac1q .
\end{equation}
From $T_m(z)=\tfrac12(q^{-m}+q^m)\ge\tfrac12q^{-m}$,
\begin{equation}
\frac{f_m}{f_0}\le\frac1{T_m(z)^2}\le4q^{2m}.
\label{eq:cg}
\end{equation}

For large $\kappa$, the factor in Eq.~(\ref{eq:sd}) is about $1-4/\kappa$ and $q^2$ is about $1-4/\sqrt\kappa$. This gives the two growth laws for the bounds on the number of steps. For $\kappa\to1$ both factors vanish, and either choice converges in a few steps.

For the eigenvalue problem, Eq.~(\ref{eq:cg}) is a leading-order statement: the number of steps is fixed and the start approaches $x_0$. It does not guarantee the rate from a distant start.

\section{Collapsing less often}

Suppose the space grows to dimension $d$ before it is collapsed to one vector. Near the solution, a cycle then consists of $d-1$ conjugate-gradient steps followed by a loss of memory. This is restarted conjugate gradient, not steepest descent, and each cycle multiplies its error by a factor no larger than $1/T_{d-1}(z)^2$. For $d=2$, $T_1(z)=z$ returns Eq.~(\ref{eq:sd}).

If two vectors are kept, the first search space after each collapse still contains the plane of $g_k$ and $s_k$. To leading order it also lies within the full Krylov set, so its minimum is the conjugate-gradient one for any $d\ge3$.

\section{Stretched BeH$_2$}

Linear BeH$_2$ with both bonds stretched to 2.0~\AA\ was treated by full configuration interaction in the STO-3G basis with RHF orbitals. Of the 1225 determinants, the combinations even under exchange of spin-up and spin-down strings were kept, and of these the block that $H$ connects to the RHF determinant. Its dimension is 102, small enough for complete diagonalization. The minimal basis makes this a study of the solver, not a prediction for the molecule. In the 6-31G basis the RHF and full-CI energies fall by 0.28 and 0.26 hartree and the RHF weight rises from 0.863 to 0.895, while the step counts for collapse at every step with a diagonal $M$ change only from 29 and 12 to 30 and 13.

The RHF energy is $-15.3544$ hartree and $E_0=-15.4461$ hartree, so a start from the RHF determinant has an error of 0.0917 hartree. Its weight in $x_0$ is 0.863, hence $|u|^2=(1-0.863)/0.863=0.16$ and $|u|\approx0.4$. This is not a small displacement.

For $M=1$, the eigenvalues of $BA$ are the excitation energies in the block, from 0.2251 to 11.853 hartree, and $\kappa=52.7$. The factors per step in the two bounds are
\begin{equation}
\left(\frac{51.7}{53.7}\right)^2=0.927,\qquad
q^2=\left(\frac{7.26-1}{7.26+1}\right)^2=0.574 .
\end{equation}
For $M=D-E_0$, the limit of the diagonal preconditioner, the eigenvalues run from 0.339 to 1.988. Then $\kappa=5.87$, and the factors are 0.503 and 0.173.

The numbers of steps needed to bring the residual norm below $10^{-6}$ hartree were:
\begin{center}
\begin{tabular}{lcc}
Collapse & $M=1$ & diagonal $M$\\
every step, to one vector & 256 & 29\\
every step, to two vectors & 34 & 12\\
at $d=8$, to one vector & 47 & 12\\
at $d=8$, to two vectors & 31 & 11\\
none & 31 & 10
\end{tabular}
\end{center}

With $M=1$, the second retained vector saves a factor $256/34=7.5$. The rates in the two bounds have the ratio $\ln0.574/\ln0.927\approx7.3$. The closeness of this number to 7.5 is not a prediction confirmed: both factors are bounds, and the late factors observed below give $\ln0.443/\ln0.921\approx10$. After 12 steps the energy error is $2.4\times10^{-3}$ hartree with one vector and $3.1\times10^{-5}$ hartree both with two and without collapse. The short memory does cost something later: at step 30 the error is $9.8\times10^{-12}$ hartree with two vectors and $4.3\times10^{-13}$ hartree without collapse. This gap comes from the distant start, not from rounding: it persists in 80-digit arithmetic, and with $u$ scaled down by $10^{3}$ the two errors at step 30 agree to four digits.

The mean error factor per step over the second half of each run was 0.921 with one vector and 0.443 with two for $M=1$, and 0.471 and 0.092 for the diagonal $M$. The one-vector values lie close below their bounds. The two-vector values lie well below $q^2$, which assumes the least favourable spectrum between $\lambda_1$ and $\lambda_N$.

The local theory can be seen directly by starting at $x_0$ plus a small multiple $\epsilon$ of a fixed unit vector orthogonal to it. Over five steps, the energy errors of the two-vector solver were compared with those of linear conjugate gradients. For $M=1$, the largest relative deviation fell from $1.0\times10^{-4}$ at $\epsilon=10^{-2}$ to $1.0\times10^{-6}$ at $\epsilon=10^{-3}$. For the diagonal $M$, it fell from $8.7\times10^{-4}$ at $\epsilon=10^{-4}$ to $8.7\times10^{-5}$ at $\epsilon=10^{-5}$. These are the quadratic and linear laws found above.

From the worst start for steepest descent, at $\epsilon=10^{-5}$ and with $M=1$, one vector leaves $0.927^2=0.859$ of the energy error after two steps. Two vectors leave less than $10^{-16}$ of it. In the quadratic picture, two active components are removed in two conjugate steps. For $M=1$ this is even exact: the start combines only three eigenvectors of $H$, and the second search space spans all three.

\section{Choosing the setting}

\textbf{Keep at least the current and previous vectors.} For a single root, collapse at every step then needs three basis vectors and their three products with $H$. One-vector collapse needs two of each. Either way a step costs one new product, since the products of retained vectors follow by linear combination. For $10^9$ determinants in double precision a vector takes 8~GB, so the extra memory is 16~GB. Near convergence $x_k$ and $x_{k-1}$ are almost parallel, and the basis must be orthonormalized. Storing their difference in place of $x_{k-1}$ spans the same space. It should be formed, together with its product with $H$, from the small Ritz coefficients of the current basis. Subtracting the long vectors and their products cancels leading digits: in the example above this still reaches a residual of $10^{-6}$ hartree but not $10^{-9}$ within 200 steps, whereas the coefficient form reaches $10^{-9}$ in 48 steps for $M=1$ and 19 for the diagonal $M$.

\textbf{If the program collapses to one vector only, let the space grow first.} For $\kappa=52.7$ and $d=8$, $q=0.758$ gives $T_7(z)=\tfrac12(q^{-7}+q^7)\approx3.6$. The bound per cycle is about 0.08, or $0.08^{1/7}\approx0.70$ per step on average, against 0.93 for $d=2$. The step counts in the table, 47 against 256, rank in the same order as these bounds; the observed factors per cycle, 0.01 to 0.03, lie well below 0.08. The larger space must hold up to $d$ vectors and their products with $H$, so this is no remedy for a shortage of memory.

\textbf{Estimate the possible gain from a slow run.} If a solver that collapses to one vector at every step settles to an error factor $\rho$, Eq.~(\ref{eq:sd}) gives
\begin{equation}
\kappa\ge\frac{1+\sqrt\rho}{1-\sqrt\rho}.
\end{equation}
The observed $\rho=0.921$ gives $\kappa\ge48$, near the actual 52.7. If $\kappa$ is large and the one-vector run is close to its bound, comparison with Eq.~(\ref{eq:cg}) suggests that a second vector saves a factor of order $\sqrt\kappa$.

\textbf{Improve the preconditioner too.} In this example the diagonal $M$ lowers $\kappa$ from 52.7 to 5.87. With it, the choice between one and two vectors at $d=8$ changes the count by a single step. The diagonal is that of the even combinations; the diagonal over single determinants gives $\kappa=5.67$ and a difference of two steps. Among the runs in the table, the second retained vector matters most for $M=1$ with collapse at every step.
